**Effective pressure and structural bias in polymorph gaps**

The program tests the first-order result G_f − G = P̄ΔV + S. Here G is the energy gap between two phases, ΔV their volume difference, P̄ the mean slope of the functional's bias at the midpoint volume, and S the difference of the two biases at that volume. For a hafnia model with rough inputs, it asserts that minimized gaps agree with the enthalpy series and that a positive bias pressure narrows the gap while a negative one widens it; 8 GPa takes the gap from 160 to 88.1 meV. It also asserts that the pressure derivative of the gap equals the relaxed volume difference when an internal coordinate is free to move, and that the gap under a curved common bias can be recovered from volumes and pressures. For GaN, LDA minus PBE energies on superposed atomic densities give a pressure term of −285.1 meV and a structural term of +215.7 meV, against a direct change of −69.9 meV. The program asserts this decomposition, the positive bias pressures, the electron count and the convergence of the integration grid. The vibrational pressure is printed as an outward pressure, so its effect on the gap has the opposite sign to the printed product. The sizes of neglected effects are estimates from rough inputs and are not asserted.

## Check in Python

```python
"""
Result under test: a functional whose energy differs from a reference by a
bias D_i(V) in phase i changes the gap G = E_t - E_m, to first order, by
    P_mean * (V_t - V_m) + S,
P_mean = mean slope dD/dV of the phases at the midpoint volume (an effective
pressure), S = difference of the two biases at that same volume.
For a common linear bias P*V the biased gap is the reference enthalpy gap.
m, t = monoclinic, tetragonal; V = volume per formula unit (f.u.);
B, Bp = bulk modulus and its pressure derivative.
Hafnia parameters are rough typical values. GaN is computed with real
functionals on superposed spherical Hartree-Fock atomic densities.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar
from pyscf import gto, scf
from pyscf.dft import libxc, numint

EV = const.e
GPA_A3 = 1e9 * 1e-30 / EV                 # one GPa*angstrom^3 in eV
KB = const.k / EV                         # eV/K
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


# ---------------- hafnia model: reference equations of state -------------
gap_ref = 0.160                           # eV
phases = {"m": dict(V0=34.5, B=190.0, Bp=4.5, E0=0.0),
          "t": dict(V0=33.0, B=200.0, Bp=4.5, E0=gap_ref)}
P_bias = 8.0                              # GPa
dV = phases["t"]["V0"] - phases["m"]["V0"]


def eos(V, p):
    """Birch-Murnaghan energy in eV, V in angstrom^3."""
    y = (p["V0"] / V) ** (2 / 3)
    shape = (y - 1) ** 3 * p["Bp"] + (y - 1) ** 2 * (6 - 4 * y)
    return p["E0"] + 9 * p["V0"] * p["B"] * GPA_A3 / 16 * shape


def relax(p, bias):
    """Volume and energy at the minimum of reference energy plus bias."""
    res = minimize_scalar(lambda V: eos(V, p) + bias(V), method="bounded",
                          bounds=(0.82 * p["V0"], 1.15 * p["V0"]),
                          options={"xatol": 1e-9})
    return res.x, res.fun


def enthalpy_series(p, P):
    V0, B, Bp = p["V0"], p["B"], p["Bp"]
    return p["E0"] + GPA_A3 * (P * V0 - P**2 * V0 / (2 * B)
                              + P**3 * V0 * (1 + Bp) / (6 * B**2))


def linear_bias(P):
    return lambda V: P * GPA_A3 * V


gaps, volumes = {}, {}
for P in (P_bias, -P_bias):
    found = {k: relax(p, linear_bias(P)) for k, p in phases.items()}
    volumes[P] = {k: found[k][0] for k in found}
    gaps[P] = found["t"][1] - found["m"][1]
    series = (enthalpy_series(phases["t"], P)
              - enthalpy_series(phases["m"], P))
    # the omitted fourth-order terms almost cancel between the phases
    assert abs(gaps[P] - series) < 1e-4
assert gaps[P_bias] < gap_ref < gaps[-P_bias]
gap_frozen = gap_ref + P_bias * GPA_A3 * dV
gap_series = (enthalpy_series(phases["t"], P_bias)
              - enthalpy_series(phases["m"], P_bias))

# ------------- envelope theorem with a soft internal coordinate ----------
# s = 0 is the symmetric phase, s near 1 the distorted, larger one


def landscape(V, s, P):
    stiffness = phases["t"]["B"] * GPA_A3 / phases["t"]["V0"]
    strain = V - phases["t"]["V0"] + dV * s**2
    return (0.5 * stiffness * strain**2 + gap_ref * (s**2 - 1) ** 2
            + P * GPA_A3 * V)


def landscape_gap(P):
    sym = minimize_scalar(lambda V: landscape(V, 0.0, P), method="bounded",
                          bounds=(25, 40), options={"xatol": 1e-9})
    dist = minimize(lambda q: landscape(q[0], q[1], P), [33.5, 0.95],
                    method="Nelder-Mead",
                    options={"xatol": 1e-8, "fatol": 1e-14,
                             "maxiter": 4000, "maxfev": 4000})
    return sym.fun - dist.fun, sym.x - dist.x[0], dist.x[1]


step = 0.2
slope_volume = ((landscape_gap(P_bias + step)[0]
                 - landscape_gap(P_bias - step)[0]) / (2 * step * GPA_A3))
_, relaxed_dV, s_relaxed = landscape_gap(P_bias)
assert abs(slope_volume - relaxed_dV) < 2e-3
assert abs(relaxed_dV - dV) > 0.05        # relaxation really takes part

# ---------------- GaN: bias of LDA relative to PBE -----------------------
TABLE_STEP = 0.001                        # bohr


def atomic_table(symbol, spin):
    """Spherical atomic density and its radial derivative, atomic units."""
    mol = gto.M(atom=f"{symbol} 0 0 0", basis="def2-tzvp", spin=spin,
                verbose=0)
    dm = np.asarray(scf.hf.init_guess_by_atom(mol))
    r = np.arange(0, 24, TABLE_STEP)
    points = np.zeros((r.size, 3))
    points[:, 0] = r
    ao = numint.eval_ao(mol, points, deriv=1)
    half = ao[0] @ dm
    return (half * ao[0]).sum(1), 2 * (half * ao[1]).sum(1)


tables = {"Ga": atomic_table("Ga", 1), "N": atomic_table("N", 3)}


def crystal_bias(phase, volume, n_rad=60, n_theta=20):
    """(LDA - PBE) energy in eV and electron count per formula unit."""
    a = (4 * volume) ** (1 / 3) / BOHR
    shift = np.ones(3) * a * (0.25 if phase == "zincblende" else 0.5)
    idx = np.array([(i, j, k) for i in range(-7, 8) for j in range(-7, 8)
                    for k in range(-7, 8) if (i + j + k) % 2 == 0])
    fcc = idx * a / 2
    # radial points, and directions in the quarter fixed by two mirrors
    x, wx = np.polynomial.legendre.leggauss(n_rad)
    x, wx = (x + 1) / 2, wx / 2
    r_max = 7.0
    r, wr = r_max * x**3, 3 * r_max * x**2 * wx
    c, wc = np.polynomial.legendre.leggauss(n_theta)
    n_phi = n_theta // 2
    phi = -np.pi / 4 + (np.arange(n_phi) + 0.5) * np.pi / (2 * n_phi)
    sin = np.sqrt(1 - c**2)
    dirs = np.stack([np.outer(sin, np.cos(phi)).ravel(),
                     np.outer(sin, np.sin(phi)).ravel(),
                     np.repeat(c, n_phi)])
    w_dir = np.repeat(wc, n_phi) * 2 * np.pi / n_phi
    pts = (dirs[:, None, :] * r[None, :, None]).reshape(3, -1)
    w_pts = np.outer(wr * r**2, w_dir).ravel()
    energy = charge = 0.0
    for centre, other, sign in (("Ga", "N", 1), ("N", "Ga", -1)):
        sites = [(centre, R) for R in fcc if R @ R < 225]
        sites += [(other, R) for R in fcc + sign * shift if R @ R < 225]
        rho = np.zeros((4, pts.shape[1]))
        share_sum = np.zeros(pts.shape[1])
        for kind, R in sites:
            vec = pts - R[:, None]
            d = np.sqrt((vec**2).sum(0)) + 1e-14
            pos = d / TABLE_STEP
            i = pos.astype(int)
            f = pos - i
            n, dn = tables[kind]
            rho[0] += n[i] + f * (n[i + 1] - n[i])
            rho[1:] += (dn[i] + f * (dn[i + 1] - dn[i])) / d * vec
            share = np.exp(-2 * d) / d**3
            share_sum += share
            if R @ R < 1e-12:
                own = share
        weight = w_pts * own / share_sum
        e_lda = libxc.eval_xc("LDA_X,LDA_C_PW", rho[0].copy(), 0)[0]
        e_pbe = libxc.eval_xc("pbe,pbe", rho, 0)[0]
        energy += (weight * rho[0] * (e_lda - e_pbe)).sum()
        charge += (weight * rho[0]).sum()
    return energy * HARTREE, charge


a_zb, a_rs = 4.50, 4.25                   # angstrom, rough lattice constants
V_zb, V_rs = a_zb**3 / 4, a_rs**3 / 4
grid_V = np.linspace(V_rs, V_zb, 5)
curve, electrons = {}, []
for phase in ("zincblende", "rocksalt"):
    values = [crystal_bias(phase, V) for V in grid_V]
    curve[phase] = np.array([v[0] for v in values])
    electrons += [v[1] for v in values]
electron_error = max(abs(np.array(electrons) - 38))
assert electron_error < 0.03

gan_dV = V_rs - V_zb
V_mid = grid_V[2]
slope, curvature = {}, {}
for phase, D in curve.items():
    slope[phase] = (D[3] - D[1]) / (grid_V[3] - grid_V[1])
    curvature[phase] = (D[4] - 2 * D[2] + D[0]) / (grid_V[2] - V_rs) ** 2
    assert slope[phase] > 0               # LDA contracts relative to PBE
P_gan = np.mean(list(slope.values()))
S_gan = curve["rocksalt"][2] - curve["zincblende"][2]
direct_gan = curve["rocksalt"][0] - curve["zincblende"][4]
assert abs(S_gan + P_gan * gan_dV - direct_gan) < 0.1 * abs(P_gan * gan_dV)
fine_gan = (crystal_bias("rocksalt", V_rs, 80, 28)[0]
            - crystal_bias("zincblende", V_zb, 80, 28)[0])
grid_error = abs(fine_gan - direct_gan)
assert grid_error < 0.005
steepness = -V_mid * np.mean(list(curvature.values())) / P_gan

# ------------- diagnostic for a common but curved bias in hafnia ---------
V_centre = (phases["m"]["V0"] + phases["t"]["V0"]) / 2


def curved_bias(V):
    return (-P_bias * GPA_A3 * V_centre / steepness
            * np.exp(-steepness * (V - V_centre) / V_centre))


curved = {k: relax(p, curved_bias) for k, p in phases.items()}
gap_curved = curved["t"][1] - curved["m"][1]
read_P = {}
for k, p in phases.items():
    V, h = curved[k][0], 1e-3
    read_P[k] = -(eos(V + h, p) - eos(V - h, p)) / (2 * h) / GPA_A3
strain_gap = eos(curved["t"][0], phases["t"]) - eos(curved["m"][0],
                                                   phases["m"])
gap_diagnosed = strain_gap + (0.5 * (read_P["t"] + read_P["m"]) * GPA_A3
                              * (curved["t"][0] - curved["m"][0]))
assert abs(gap_diagnosed - gap_curved) < 5e-4

# ------------- sizes of neglected effects, rough inputs ------------------
T_use, T_debye, gruneisen, T_trans = 300.0, 500.0, 1.5, 2000.0
debye_int = quad(lambda u: u**3 / np.expm1(u), 0, T_debye / T_use)[0]
E_vib = 3 * (9 / 8 * KB * T_debye
             + 9 * KB * T_use * (T_use / T_debye) ** 3 * debye_int)
P_vib = gruneisen * E_vib / phases["m"]["V0"] / GPA_A3
entropy = gap_ref / T_trans
film_stress, grain_nm, surface_diff = 2.0, 10.0, 0.3
field_MVcm, eps_diff = 2.0, 20.0
stress_shift = -2 / 3 * film_stress * GPA_A3 * dV
surface_shift = (6 / (grain_nm * 1e-9) * V_centre * 1e-30
                 * surface_diff / EV)
field_shift = (0.5 * const.epsilon_0 * eps_diff * (field_MVcm * 1e8) ** 2
               * V_centre * 1e-30 / EV)

# ---------------- printed numbers ----------------------------------------
print("HAFNIA MODEL (rough inputs, per formula unit)")
for k, p in phases.items():
    print(f"phase {k}: V0 {p['V0']:.1f} A^3, B {p['B']:.0f} GPa, "
          f"B' {p['Bp']:.1f}")
show("reference gap", 1e3 * gap_ref, "meV", 1)
show("bias pressure", P_bias, "GPa", 1)
show("V_t - V_m", dV, "A^3")
for k, p in phases.items():
    V = volumes[P_bias][k]
    x = 1 - V / p["V0"]
    print(f"phase {k} biased: V {V:.3f} A^3, contraction {100*x:.2f} %, "
          f"B*contraction {p['B']*x:.2f} GPa")
show("P*dV", 1e3 * P_bias * GPA_A3 * dV, "meV", 1)
show("gap, bias on, volumes frozen", 1e3 * gap_frozen, "meV", 1)
show("gap, bias on, relaxed", 1e3 * gaps[P_bias], "meV", 1)
show("gap from third-order series", 1e3 * gap_series, "meV", 1)
show("gap, bias of opposite sign", 1e3 * gaps[-P_bias], "meV", 1)
show("S that cancels the narrowing", 1e3 * (gap_ref - gaps[P_bias]),
     "meV", 1)
print("INTERNAL-COORDINATE MODEL at the bias pressure")
show("(dG/dP) by differences", slope_volume, "A^3", 4)
show("relaxed volume difference", relaxed_dV, "A^3", 4)
show("relaxed internal coordinate (1 without bias)", s_relaxed, "", 3)
print("GaN, LDA minus PBE, superposed atoms, per formula unit")
print(f"lattice constants: zincblende {a_zb:.2f} A, rocksalt {a_rs:.2f} A")
print(f"volumes: zincblende {V_zb:.2f} A^3, rocksalt {V_rs:.2f} A^3")
for phase in slope:
    show(f"bias pressure at midpoint, {phase}", slope[phase] / GPA_A3,
         "GPa")
show("mean pressure times dV", 1e3 * P_gan * gan_dV, "meV", 1)
show("structural part S", 1e3 * S_gan, "meV", 1)
show("sum of the two parts", 1e3 * (P_gan * gan_dV + S_gan), "meV", 1)
show("direct change of gap E_rs - E_zb", 1e3 * direct_gan, "meV", 1)
show("change on finer grid", 1e3 * fine_gan, "meV", 1)
show("largest error in electron count (of 38)", electron_error, "", 5)
show("steepness -dlnP/dlnV", steepness, "", 2)
print("HAFNIA MODEL, curved common bias with that steepness")
print(f"pressures read from volumes: m {read_P['m']:.2f} GPa, "
      f"t {read_P['t']:.2f} GPa")
show("gap by minimization", 1e3 * gap_curved, "meV", 1)
show("gap from volumes and mean pressure", 1e3 * gap_diagnosed, "meV", 1)
print("NEGLECTED EFFECTS (rough inputs)")
print(f"T {T_use:.0f} K, Debye T {T_debye:.0f} K, Grueneisen "
      f"{gruneisen:.1f}, transition T {T_trans:.0f} K")
print(f"tensile film stress {film_stress:.1f} GPa, grain {grain_nm:.0f} nm,"
      f" surface energy difference {surface_diff:.1f} J/m^2")
print(f"field {field_MVcm:.1f} MV/cm, permittivity difference "
      f"{eps_diff:.0f}")
show("vibrational pressure", P_vib, "GPa")
show("its P*dV", 1e3 * P_vib * GPA_A3 * dV, "meV", 1)
show("entropy term, lowers gap by", 1e3 * entropy * T_use, "meV", 1)
show("tensile film stress, raises gap by", 1e3 * stress_shift, "meV", 1)
show("grain surface energy, size", 1e3 * surface_shift, "meV", 1)
show("field energy, size", 1e3 * field_shift, "meV", 2)
show("transition T with biased gap, same entropy",
     gaps[P_bias] / entropy, "K", 0)
print("no test failed")
```

Output:

```
HAFNIA MODEL (rough inputs, per formula unit)
phase m: V0 34.5 A^3, B 190 GPa, B' 4.5
phase t: V0 33.0 A^3, B 200 GPa, B' 4.5
reference gap: 160.0 meV
bias pressure: 8.0 GPa
V_t - V_m: -1.50 A^3
phase m biased: V 33.194 A^3, contraction 3.79 %, B*contraction 7.19 GPa
phase t biased: V 31.807 A^3, contraction 3.61 %, B*contraction 7.23 GPa
P*dV: -74.9 meV
gap, bias on, volumes frozen: 85.1 meV
gap, bias on, relaxed: 88.1 meV
gap from third-order series: 88.0 meV
gap, bias of opposite sign: 238.7 meV
S that cancels the narrowing: 71.9 meV
INTERNAL-COORDINATE MODEL at the bias pressure
(dG/dP) by differences: -1.1489 A^3
relaxed volume difference: -1.1489 A^3
relaxed internal coordinate (1 without bias): 0.875 
GaN, LDA minus PBE, superposed atoms, per formula unit
lattice constants: zincblende 4.50 A, rocksalt 4.25 A
volumes: zincblende 22.78 A^3, rocksalt 19.19 A^3
bias pressure at midpoint, zincblende: 13.31 GPa
bias pressure at midpoint, rocksalt: 12.13 GPa
mean pressure times dV: -285.1 meV
structural part S: 215.7 meV
sum of the two parts: -69.4 meV
direct change of gap E_rs - E_zb: -69.9 meV
change on finer grid: -69.9 meV
largest error in electron count (of 38): 0.00074 
steepness -dlnP/dlnV: 1.78 
HAFNIA MODEL, curved common bias with that steepness
pressures read from volumes: m 8.25 GPa, t 8.92 GPa
gap by minimization: 83.0 meV
gap from volumes and mean pressure: 83.0 meV
NEGLECTED EFFECTS (rough inputs)
T 300 K, Debye T 500 K, Grueneisen 1.5, transition T 2000 K
tensile film stress 2.0 GPa, grain 10 nm, surface energy difference 0.3 J/m^2
field 2.0 MV/cm, permittivity difference 20
vibrational pressure: 1.84 GPa
its P*dV: -17.2 meV
entropy term, lowers gap by: 24.0 meV
tensile film stress, raises gap by: 12.5 meV
grain surface energy, size: 37.9 meV
field energy, size: 0.75 meV
transition T with biased gap, same entropy: 1101 K
no test failed
```
